# How dry must hydrogen be to reduce chromium oxide at 1300 K?

## Question

I have two standard free energies of oxidation, in kJ per mole of $\mathrm{O_2}$, with $T$ in kelvin:

$$
g_{\rm Cr}(T)=-747+0.173\,T,\qquad g_{\rm H}(T)=-493+0.110\,T .
$$

The first is for chromium going to $\mathrm{Cr_2O_3}$, the second for hydrogen going to water vapour. I am asked to show that reducing $\mathrm{Cr_2O_3}$ with hydrogen at 1300 K needs a ratio $\mathrm{H_2O/H_2}$ below about $3.5\times10^{-4}$.

I subtracted the two values and got $+172.1$ kJ. That is positive, so I would have said that the reduction doesn't go at all. Then I tried $K=e^{-172.1/RT}$ and found about $1.2\times10^{-7}$, which isn't the requested number either. What does the positive value mean, and where does the ratio come from?

## Answer

Your subtraction is right. Two things are missing: the standard free energy refers to a particular gas composition, which is not the one in your furnace, and the equilibrium constant contains the *square* of the ratio you want.

### Combining the two reactions

Because both energies are given per mole of $\mathrm{O_2}$, each reaction must be written with one $\mathrm{O_2}$:

$$
\tfrac43\mathrm{Cr}+\mathrm{O_2}\rightarrow\tfrac23\mathrm{Cr_2O_3},
\qquad g_{\rm Cr},
$$

$$
2\mathrm{H_2}+\mathrm{O_2}\rightarrow2\mathrm{H_2O(gas)},
\qquad g_{\rm H}.
$$

Reduction runs the first reaction backwards, which changes the sign of its free energy. Adding the hydrogen reaction cancels the oxygen:

$$
\tfrac23\mathrm{Cr_2O_3}+2\mathrm{H_2}
\rightarrow\tfrac43\mathrm{Cr}+2\mathrm{H_2O}.
$$

Its standard free energy is therefore

$$
\begin{aligned}
D(T)&=g_{\rm H}-g_{\rm Cr}\\
&=(-493+0.110T)-(-747+0.173T)\\
&=254-0.063T .
\end{aligned}
$$

At 1300 K the lines give $g_{\rm Cr}=-522.1$ and $g_{\rm H}=-350.0$ kJ per mole of $\mathrm{O_2}$, so

$$
D=-350.0-(-522.1)=172.1\ \text{kJ per mole of O}_2 .
$$

### What the positive value means

I take Cr and $\mathrm{Cr_2O_3}$ to be separate pure solids, neglect the effect of pressure on them, and treat the gases as ideal. The chemical potentials of the solids are then their standard values. For each gas,

$$
\mu_i=\mu_i^\circ+RT\ln\frac{p_i}{p^\circ},
\qquad p^\circ=1\ \text{bar}.
$$

The free energy of the reaction at the actual composition is products minus reactants, each weighted by its coefficient:

$$
\begin{aligned}
\Delta G
&=\tfrac43\mu_{\rm Cr}+2\mu_{\rm H_2O}
-\tfrac23\mu_{\rm Cr_2O_3}-2\mu_{\rm H_2}\\
&=D+2RT\ln\frac{p_{\rm H_2O}}{p^\circ}
-2RT\ln\frac{p_{\rm H_2}}{p^\circ}\\
&=D+2RT\ln r,
\qquad r=\frac{p_{\rm H_2O}}{p_{\rm H_2}} .
\end{aligned}
$$

The standard pressure cancels because two moles of gas are replaced by two moles of gas.

Now set $r=1$. The logarithm vanishes and $\Delta G=D$. Your $+172.1$ kJ thus says that a gas with equal amounts of steam and hydrogen cannot reduce the oxide; it would oxidize chromium. In drier gas $\ln r$ is negative, and it can outweigh $D$.

### The limiting ratio

At fixed temperature and pressure, a reaction can proceed spontaneously in the direction that lowers the Gibbs energy. Reduction therefore requires

$$
D+2RT\ln r<0 .
$$

Subtract $D$ and divide by the positive quantity $2RT$, which keeps the inequality sign:

$$
\ln r<-\frac{D}{2RT}.
$$

The exponential is an increasing function, so

$$
r<r^*,\qquad r^*=\exp\left(-\frac{D}{2RT}\right).
$$

With $R=0.0083145$ kJ/(mol K), $RT=10.8088$ kJ/mol at 1300 K, and

$$
\frac{D}{2RT}=\frac{172.1}{2(10.8088)}=7.961,
\qquad
r^*=e^{-7.961}=3.49\times10^{-4}.
$$

This is the requested limit, about $3.5\times10^{-4}$. Below it reduction is thermodynamically possible. At it, metal, oxide and gas coexist. Above it chromium is oxidized.

Your other number is the equilibrium constant of the reaction with two hydrogen molecules:

$$
K=\left(\frac{p_{\rm H_2O}}{p_{\rm H_2}}\right)^2_{\rm eq}
=e^{-D/RT}=1.22\times10^{-7}.
$$

Its square root is $r^*$. You could instead write the reaction for one hydrogen molecule. The standard free energy would then be $D/2$ and the equilibrium constant would be $r^*$ itself. The physical limit does not depend on how the reaction is scaled, provided that the free energy and the exponents are scaled together.

### Watching a closed vessel settle

Put both solids, in amounts large enough that neither runs out, in a vessel with one mole of gas, of which $w$ moles are water and $1-w$ are hydrogen. Making one mole of water consumes $1/3$ mole of $\mathrm{Cr_2O_3}$ and one mole of $\mathrm{H_2}$, and produces $2/3$ mole of Cr. This is half of the reaction above, so at constant temperature and pressure

$$
\frac{dG}{dw}=\frac12\left(D+2RT\ln\frac{w}{1-w}\right).
$$

The right side increases with $w$, so $G$ has a single minimum, where $w/(1-w)=r^*$. A dry gas picks up water until it reaches that ratio and then stops, although oxide is left. A wet gas loses water by oxidizing chromium until it reaches the same ratio.

The free energies for two starting gases show the change of direction:

- For $r=10^{-4}$, $\Delta G=-27.0$ kJ per mole of $\mathrm{O_2}$: reduction.
- For $r=10^{-3}$, $\Delta G=+22.8$ kJ per mole of $\mathrm{O_2}$: oxidation of Cr.

A direct numerical minimization of the total Gibbs energy, starting from 1 mol $\mathrm{Cr_2O_3}$, 1 mol Cr and 1 mol dry $\mathrm{H_2}$ at 1 bar, also ends at $r=3.49\times10^{-4}$. The ratio remains the same at 0.1 or 5 bar, or with 4 mol of inert gas added at 1 bar. This is expected in the ideal-gas model: dilution lowers both partial pressures by the same factor.

### The same limit seen through oxygen

Chromium and its oxide in equilibrium fix an oxygen pressure. For the oxidation of chromium, $\mathrm{O_2}$ is the only gas and stands among the reactants, so equilibrium means

$$
g_{\rm Cr}-RT\ln\frac{p_{\rm O_2}}{p^\circ}=0,
\qquad
\frac{p_{\rm O_2}}{p^\circ}=e^{g_{\rm Cr}/RT}.
$$

At 1300 K this is about $1.1\times10^{-21}$ bar. The hydrogen–steam mixture fixes an oxygen pressure too, once it is in internal equilibrium:

$$
g_{\rm H}+2RT\ln r-RT\ln\frac{p_{\rm O_2}}{p^\circ}=0,
\qquad
\frac{p_{\rm O_2}}{p^\circ}=r^2e^{g_{\rm H}/RT}.
$$

Reduction requires the gas to have the lower oxygen pressure:

$$
r^2e^{g_{\rm H}/RT}<e^{g_{\rm Cr}/RT}
\quad\Longrightarrow\quad
r^2<e^{-(g_{\rm H}-g_{\rm Cr})/RT}=e^{-D/RT}.
$$

Taking the positive square root gives $r<r^*$ again. The tiny pressure is best read as a measure of the chemical potential of oxygen. It does not mean that the oxide must lose its oxygen as free $\mathrm{O_2}$; hydrogen carries it away as water.

### Why temperature matters

Insert $D=254-0.063T$ into the logarithm of the limit:

$$
\ln r^*=-\frac{254-0.063T}{2RT}
=-\frac{254}{2RT}+\frac{0.063}{2R}.
$$

The second term is constant. Differentiating the first gives

$$
\frac{d\ln r^*}{dT}=\frac{254}{2RT^2}
=0.0090\ \mathrm{K^{-1}}\quad\text{at 1300 K}.
$$

The limit thus rises by about 0.9% per kelvin. The number 254 is the reaction enthalpy in this linear model, since $\Delta H=D-T\,dD/dT=254$ kJ per mole of $\mathrm{O_2}$. Reduction absorbs heat, and heating favours it.

Over larger intervals, use the full formula. It gives $r^*=1.31\times10^{-4}$ at 1200 K and $8.07\times10^{-4}$ at 1400 K. If the formula is continued towards low temperature, the term $-254/(2RT)$ drives $r^*$ to zero: the gas would have to be ever drier.

There is a consequence for cooling. A gas held at a fixed ratio between $1.31\times10^{-4}$ and $3.49\times10^{-4}$ can reduce the oxide at 1300 K but favours oxidation of chromium at 1200 K. How much oxide then forms depends on the rate and on the time spent cooling.

### What the ratio means for a furnace

Take hydrogen and water vapour at a total pressure of 1 bar. The water fraction is

$$
y=\frac{p_{\rm H_2O}}{p_{\rm H_2O}+p_{\rm H_2}}=\frac{r}{1+r},
$$

so the limit is $y^*=349$ ppm by mole, or a water pressure of 34.9 Pa.

Gas dryness is often stated as a frost point, the temperature at which this water pressure is in equilibrium with ice. For a constant sublimation enthalpy $L$, ideal vapour and negligible ice volume, the Clausius–Clapeyron equation is $d\ln p/dT=L/(RT^2)$. Integrating from the triple point $(T_t,p_t)$ gives

$$
\ln\frac{p}{p_t}=\frac LR\left(\frac1{T_t}-\frac1T\right)
\quad\Longrightarrow\quad
\frac1T=\frac1{T_t}-\frac RL\ln\frac p{p_t}.
$$

With $T_t=273.16$ K and the rough values $p_t=610$ Pa and $L=51$ kJ/mol, the limit corresponds to a frost point near $-31$ °C.

The condition applies to the gas at the oxide surface, and reduction itself makes that gas wetter. Per mole of oxide,

$$
\mathrm{Cr_2O_3}+3\mathrm{H_2}\rightarrow2\mathrm{Cr}+3\mathrm{H_2O}.
$$

Suppose $N$ moles of gas pass once over the oxide, entering with water fraction $y_{\rm in}<y^*$. The number of gas moles does not change, so complete reduction of one mole of oxide requires $N(y_{\rm out}-y_{\rm in})=3$, where $y_{\rm out}$ is the average water fraction at the exit. At constant temperature, reduction cannot take the gas past equilibrium, so $y_{\rm out}\le y^*$ and

$$
N\ge\frac{3}{y^*-y_{\rm in}} .
$$

For dry hydrogen, $y_{\rm in}=0$, and the lower bound becomes

$$
N_{\min}=3\,\frac{1+r^*}{r^*}
=3\left(1+\frac1{r^*}\right)
\approx8.6\times10^3 .
$$

Only 3 of these roughly 8600 moles of hydrogen react. The rest are needed to keep the water dilute. Measured at 298.15 K and 1 bar, the feed is about 213 m³ per mole of $\mathrm{Cr_2O_3}$. If the gas enters with $r=r^*/2$, the minimum feed doubles to about $1.7\times10^4$ moles. As the inlet approaches the limit, the required feed grows without bound. Drying and recirculating the gas reduces the consumption of fresh hydrogen, but not the flow that must pass over the oxide.

### How far to trust the number

The exponential amplifies errors in the free energies. If $D$ changes by $\delta D$, the limit is multiplied by $e^{-\delta D/(2RT)}$. A rough error of 5 kJ per mole of $\mathrm{O_2}$ changes it by a factor of 1.26 either way, giving a range from $2.8\times10^{-4}$ to $4.4\times10^{-4}$. The word "about" in "about $3.5\times10^{-4}$" therefore matters: with such an error even the first digit is uncertain, and further digits only check the arithmetic. The 5 kJ is an illustration, not a bound. Calorimetric data can put $D$ several kJ above the value from these lines, which would make the real limit stricter.

The straight lines also neglect the heat-capacity change $\Delta C_p$ of the reaction. From $dD/dT=-\Delta S$ and $d\Delta S/dT=\Delta C_p/T$, a line that matches the value and slope of the true curve at $T_0$ must be corrected, for constant $\Delta C_p$, by

$$
\begin{aligned}
\delta D&=-\Delta C_p\int_{T_0}^{T}\frac{T-t}{t}\,dt\\
&=\Delta C_p\left[T-T_0-T\ln\frac T{T_0}\right].
\end{aligned}
$$

With a rough $\Delta C_p=-10$ J/K per mole of $\mathrm{O_2}$ and $T_0=1000$ K, this is $+0.41$ kJ at 1300 K, which lowers $r^*$ by about 2%. The size of $\Delta C_p$ varies with temperature and is nearer 20 J/K around 1000 K, but the effect on $r^*$ stays at a few per cent.

The gas assumptions matter less. For a rough second virial coefficient of size $|B|=2\times10^{-5}$ m³/mol, the relative correction $|B|p/(RT)$ at 1 bar is about $2\times10^{-4}$. For $\mathrm{H_2}\rightarrow2\mathrm H$, the rough line $450-0.12\,T$ kJ/mol gives a standard free energy of 294 kJ/mol at 1300 K. In 1 bar of hydrogen, equilibrium means $(p_{\rm H}/p^\circ)^2\approx e^{-294/(RT)}$, so $p_{\rm H}\approx p^\circ e^{-294/(2RT)}$, or about $1.2\times10^{-6}$ bar, which is negligible here.

A larger change occurs if the chromium dissolves in an alloy. With chromium activity $a$, its chemical potential gains $RT\ln a$. The reaction makes $4/3$ mole of Cr, so the condition becomes

$$
D+\tfrac43RT\ln a+2RT\ln r<0
\quad\Longrightarrow\quad
r<r^*a^{-2/3}.
$$

For a chosen activity $a=0.2$, held fixed, the factor is 2.92 and the limit rises to $1.0\times10^{-3}$. Dissolved chromium has a lower chemical potential than pure chromium, so less drying is needed to form it. This is a different product from the pure metal in your exercise.

A real point of comparison is bright annealing of stainless steel in hydrogen. As a rough guide, it is done near 1300 to 1400 K with frost points around $-40$ °C or lower, so the temperature here is typical and the calculated limit of $-31$ °C is somewhat wetter than usual practice. The steel breaks the pure-chromium assumption; for the activity chosen above, that raises the permitted ratio by a factor of about 3. On the other side, gas at the surface can be wetter than gas at the inlet, and the cooling stage has a stricter limit. A furnace specification therefore needs a margin that this equilibrium calculation does not supply.

Finally, $r<r^*$ gives a direction, not a rate. Close to the limit the driving force vanishes, and even well below it slow surface reactions or slow removal of water can hold the reduction back. The limit also refers to hydrogen as the reducing agent; carbon in the part, for example, would open another reaction with its own equilibrium. The values used here are listed in the numerical output below.

## Computed values

```
Temperature: 1300 K
Gas constant: 0.0083145 kJ/(mol K)
RT: 10.8088 kJ/mol
Chromium line: -522.1 kJ/mol O2
Hydrogen line: -350.0 kJ/mol O2
Standard reduction energy D: 172.1 kJ/mol O2
D/(RT): 15.9222 (no unit)
D/(2RT): 7.9611 (no unit)
Equilibrium constant K: 1.2164e-07 (no unit)
Limiting H2O/H2, formula: 3.4877e-04 (no unit)
Limiting H2O/H2, Gibbs minimum: 3.4877e-04 (no unit)
Reaction energy at H2O/H2=1e-04: -27.01 kJ/mol O2
Reaction energy at H2O/H2=1e-03: 22.77 kJ/mol O2
O2 pressure, solid pair: 1.052e-21 bar
O2 pressure, gas minimum: 1.052e-21 bar
Limiting H2O/H2 at 1200 K: 1.310e-04 (no unit)
Limiting H2O/H2 at 1400 K: 8.073e-04 (no unit)
d ln(r*)/dT, formula: 0.009038 1/K
d ln(r*)/dT, Gibbs minima: 0.009038 1/K
Water fraction at limit: 348.6 ppm by mole
Water pressure in gas at 1 bar: 34.86 Pa
Ice input, triple temperature: 273.16 K
Ice input, rough triple pressure: 610 Pa
Ice input, rough sublimation enthalpy: 51 kJ/mol
Frost point, rough: -31 deg C
Minimum dry H2 feed: 8605 mol per mol Cr2O3
Dry feed volume at 298.15 K, 1 bar: 213 m3 per mol Cr2O3
Feed with inlet ratio r*/2: 17212 mol per mol Cr2O3
Rough error in D: 5 kJ/mol O2
Factor on r* from that error: 1.260 (no unit)
Lower r* with that error: 2.77e-04 (no unit)
Upper r* with that error: 4.40e-04 (no unit)
Alloy Cr activity, chosen: 0.2 (no unit)
Factor on r* in alloy: 2.92 (no unit)
Limiting H2O/H2 for alloy: 1.02e-03 (no unit)
Rough heat-capacity change: -10 J/(K mol O2)
Tangent temperature for curvature: 1000 K
Curvature shift of D: 0.41 kJ/mol O2
Factor on r* from curvature: 0.981 (no unit)
Rough steam virial size: 2e-05 m3/mol
Relative gas nonideality at 1 bar: 1.9e-04 (no unit)
Rough H2 dissociation free energy: 294 kJ/mol
Atomic H pressure in 1 bar H2: 1.2e-06 bar
```
